# Proton-transfer barrier between two coupled parabolic diabats in ligand exchange: verification in Python

```python
# Result under test: two parabolic diabats of equal curvature,
#   E1 = L (u + 1/2)^2,  E2 = L (u - 1/2)^2 + D,  constant coupling V,
# have for D = 0 and 0 <= V <= L/2 the lower-surface barrier
#   B = (L - 2V)^2 / (4L), measured from the minimum of that surface.
# u: transfer coordinate in units of the distance d between diabatic minima
# L: reorganization energy (eV), V: coupling (eV), D: reaction energy (eV)
# decay: optional Gaussian fall of the coupling, V exp(-decay u^2)
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import minimize_scalar


def surfaces(u, L, V, D=0.0, decay=0.0):
    """Both adiabatic energies by diagonalizing the two-state matrix."""
    u = np.atleast_1d(np.asarray(u, dtype=float))
    h = np.zeros((u.size, 2, 2))
    h[:, 0, 0] = L * (u + 0.5) ** 2
    h[:, 1, 1] = L * (u - 0.5) ** 2 + D
    h[:, 0, 1] = h[:, 1, 0] = V * np.exp(-decay * u**2)
    return np.linalg.eigvalsh(h)


def search(L, V, D=0.0, decay=0.0):
    """Numerical barrier, reactant minimum position and its energy."""
    def low(x):
        return surfaces(x, L, V, D, decay)[0, 0]
    opts = {"xatol": 1e-10}
    well = minimize_scalar(low, bounds=(-0.7, -0.2), method="bounded",
                           options=opts)
    top = minimize_scalar(lambda x: -low(x), bounds=(-0.2, 0.2),
                          method="bounded", options=opts)
    return -top.fun - well.fun, well.x, well.fun


def barrier_formula(L, V):
    return (L - 2 * V) ** 2 / (4 * L)


def count_minima(L, V):
    e = surfaces(np.linspace(-1, 1, 1001), L, V)[:, 0]
    return int(np.sum((e[1:-1] < e[:-2]) & (e[1:-1] < e[2:])))


def curvature(u, L, V, step=1e-3):
    e = surfaces([u - step, u, u + step], L, V)[:, 0]
    return (e[0] - 2 * e[1] + e[2]) / step**2


# Barrier, minimum position, minimum energy and vertical gap
for L_test in (1.0, 6.0):
    for ratio in (0.05, 0.2, 0.35, 0.44):
        V_test = ratio * L_test
        b, pos, emin = search(L_test, V_test)
        assert abs(b - barrier_formula(L_test, V_test)) < 1e-7
        assert abs(abs(pos) - np.sqrt(0.25 - ratio**2)) < 1e-5
        assert abs(emin + V_test**2 / L_test) < 1e-7
        pair = surfaces(pos, L_test, V_test)[0]
        assert abs(pair[1] - pair[0] - L_test) < 1e-4

# Worked example
L, V, d = 6.0, 1.3, 0.060e-9
T = 500.0
kT = const.k * T / const.e
B, u_well, E_well = search(L, V)
u_m = abs(u_well)

# Two minima below V = L/2, one above; quartic surface at V = L/2
assert count_minima(L, 0.48 * L) == 2
assert count_minima(L, 0.60 * L) == 1
assert barrier_formula(L, 0.60 * L) > 0.01
e_crit = surfaces([0.0, 0.02], L, L / 2)[:, 0]
quartic_ratio = (e_crit[1] - e_crit[0]) / (L * 0.02**4)
assert abs(quartic_ratio - 1) < 2e-3  # next order is -2u^2

# Curvatures at the top and in the well
curv_top = curvature(0.0, L, V)
curv_well = curvature(u_m, L, V)
assert abs(curv_top / (2 * L - L**2 / V) - 1) < 1e-3
assert abs(curv_well / (2 * L * (1 - 4 * V**2 / L**2)) - 1) < 1e-3

# Response of the barrier to a small reaction energy
slope = (search(L, V, 0.01)[0] - search(L, V, -0.01)[0]) / 0.02
assert abs(slope - 0.5 * np.sqrt(1 - 4 * V**2 / L**2)) < 1e-3

# Proton motion: kinetic prefactor hbar^2/(2 m d^2) in eV, sinc grid
mass = const.m_p
eps = const.hbar**2 / (2 * mass * d**2) / const.e
omega = np.sqrt(2 * L * const.e / (mass * d**2))
quantum = const.hbar * omega / const.e
wavenumber = omega / (2 * np.pi * const.c * 100)
spacing = 0.02
grid = np.arange(-65, 66) * spacing
n = grid.size
diff = np.subtract.outer(np.arange(n), np.arange(n))
safe = np.where(diff == 0, 1, diff)
sign = np.where(diff % 2 == 0, 1.0, -1.0)
kinetic = eps / spacing**2 * np.where(diff == 0, np.pi**2 / 3,
                                      2 * sign / safe**2)
diabat1 = L * (grid + 0.5) ** 2
diabat2 = L * (grid - 0.5) ** 2
harmonic = np.linalg.eigvalsh(kinetic + np.diag(diabat1))
assert abs(harmonic[1] - harmonic[0] - quantum) < 1e-5

low_grid = surfaces(grid, L, V)[:, 0]
levels = np.linalg.eigvalsh(kinetic + np.diag(low_grid)) - E_well
ground = 0.5 * (levels[0] + levels[1])
splitting = levels[1] - levels[0]
assert 0 < ground < B

# Full two-state nuclear problem, bracketed by single-surface energies
full_h = np.kron(np.eye(2), kinetic)
full_h += np.diag(np.concatenate([diabat1, diabat2]))
full_h[:n, n:] += V * np.eye(n)
full_h[n:, :n] += V * np.eye(n)
full = np.linalg.eigvalsh(full_h) - E_well
angle_slope = 0.5 * L * V / (L**2 * grid**2 + V**2)
corrected = np.linalg.eigvalsh(
    kinetic + np.diag(low_grid + eps * angle_slope**2)) - E_well
assert levels[0] < full[0] < corrected[0]
top_correction = eps * angle_slope[n // 2] ** 2


def transmission(energy, eps_value, steps=4000):
    """Scattering through the barrier, flat outside the two minima."""
    points = np.linspace(u_m, -u_m, 2 * steps + 1)
    pot = surfaces(points, L, V)[:, 0] - E_well
    h = -2 * u_m / steps
    k = np.sqrt(energy / eps_value)
    y = np.ones_like(energy, dtype=complex)
    p = 1j * k
    for i in range(steps):
        f0 = (pot[2 * i] - energy) / eps_value
        f1 = (pot[2 * i + 1] - energy) / eps_value
        f2 = (pot[2 * i + 2] - energy) / eps_value
        a1, b1 = p, f0 * y
        a2, b2 = p + h * b1 / 2, f1 * (y + h * a1 / 2)
        a3, b3 = p + h * b2 / 2, f1 * (y + h * a2 / 2)
        a4, b4 = p + h * b3, f2 * (y + h * a3)
        y = y + h * (a1 + 2 * a2 + 2 * a3 + a4) / 6
        p = p + h * (b1 + 2 * b2 + 2 * b3 + b4) / 6
    incoming = np.abs((y + p / (1j * k)) / 2) ** 2
    reflected = np.abs((y - p / (1j * k)) / 2) ** 2
    return 1 / incoming, incoming - reflected


def thermal_factor(eps_value, start):
    """Thermal flux transmitted above start, over the classical flux."""
    energy = np.linspace(start, B + 15 * kT, 1200)
    prob, flux = transmission(energy, eps_value)
    value = trapezoid(prob * np.exp(-(energy - B) / kT), energy) / kT
    return value, prob[0], flux


kappa, prob_ground, flux = thermal_factor(eps, ground)
assert np.max(np.abs(flux - 1)) < 1e-5
quantum_top = np.sqrt(-2 * eps * curv_top)
quantum_well = np.sqrt(2 * eps * curv_well)
# Mass 100 times larger: leading quantum correction of a parabolic top;
# tolerance covers the anharmonic top and the energy grid
heavy = thermal_factor(eps / 100, 0.25)[0]
heavy_expected = 1 + (quantum_top / 10 / kT) ** 2 / 24
assert abs(heavy - heavy_expected) < 0.02
assert kappa > 1

# Other neglected effects
D_example, decay_example = -0.3, 4.0
B_driven = search(L, V, D_example)[0]
B_decay = search(L, V, 0.0, decay_example)[0]
L_short = L * 0.9**2
B_short = search(L_short, V)[0]

print(f"Reorganization energy L: {L:.2f} eV")
print(f"Coupling V: {V:.2f} eV")
print(f"Distance between diabatic minima d: {d*1e9:.3f} nm")
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy kT: {kT:.4f} eV")
print(f"Critical coupling L/2: {L/2:.2f} eV")
print(f"Uncoupled barrier L/4: {L/4:.3f} eV")
print(f"Energy at top, from diabatic minimum: {B+E_well:.4f} eV")
print(f"Energy of adiabatic minimum: {E_well:.4f} eV")
print(f"Barrier by numerical search: {B:.4f} eV")
print(f"Barrier by formula: {barrier_formula(L, V):.4f} eV")
print(f"Barrier by formula: {barrier_formula(L, V)*const.e*const.N_A/1e3:.2f} kJ/mol")
print(f"Position of minima, |u|: {u_m:.4f} (dimensionless)")
print(f"Distance between adiabatic minima: {2*u_m*d*1e9:.4f} nm")
for V_row in (0.0, 0.6, 1.3, 2.0, 2.6):
    print(f"Numerical barrier at V = {V_row:.1f} eV: {search(L, V_row)[0]:.4f} eV")
print(f"Number of minima at V = 0.60 L: {count_minima(L, 0.6*L)}")
print(f"False formula value at V = 0.60 L: {barrier_formula(L, 0.6*L):.4f} eV")
print(f"Quartic ratio at V = L/2, u = 0.02: {quartic_ratio:.5f}")
print(f"Curvature at top, per u^2: {curv_top:.3f} eV")
print(f"Curvature at minimum, per u^2: {curv_well:.3f} eV")
print(f"Diabatic vibration: {wavenumber:.0f} cm^-1")
print(f"Diabatic vibrational quantum: {quantum:.4f} eV")
print(f"Harmonic quantum at adiabatic minimum: {quantum_well:.4f} eV")
print(f"Magnitude of imaginary quantum at top: {quantum_top:.4f} eV")
print(f"Mean ground-doublet energy above minimum: {ground:.4f} eV")
print(f"Barrier top above ground doublet: {B-ground:.4f} eV")
print(f"Tunnelling splitting, lower surface: {splitting*1e3:.3f} meV")
print(f"Tunnelling splitting, full two-state: {(full[1]-full[0])*1e3:.3f} meV")
print(f"Lowest level, lower surface: {levels[0]:.5f} eV")
print(f"Lowest level, full two-state: {full[0]:.5f} eV")
print(f"Lowest level, with diagonal correction: {corrected[0]:.5f} eV")
print(f"Diagonal nonadiabatic correction at top: {top_correction:.4f} eV")
print(f"Transmission at ground-doublet energy: {prob_ground:.3e}")
print(f"Boltzmann factor, ground doublet to top: {np.exp(-(B-ground)/kT):.3e}")
print(f"Thermal tunnelling factor at {T:.0f} K: {kappa:.2f}")
print(f"Same factor for 100-fold mass: {heavy:.4f}")
print(f"Parabolic-top estimate for 100-fold mass: {heavy_expected:.4f}")
print(f"Slope of barrier with reaction energy: {slope:.4f}")
print(f"Example reaction energy D: {D_example:.2f} eV")
print(f"Barrier at this D, numerical: {B_driven:.4f} eV")
print(f"Barrier at this D, linear estimate: {B+slope*D_example:.4f} eV")
print(f"Coupling decay constant: {decay_example:.1f} (dimensionless)")
print(f"Barrier with decaying coupling: {B_decay:.4f} eV")
print(f"Reorganization energy at 0.9 d: {L_short:.3f} eV")
print(f"Barrier at 0.9 d: {B_short:.4f} eV")
print("tests ok")
```

Running it gives:

```
Reorganization energy L: 6.00 eV
Coupling V: 1.30 eV
Distance between diabatic minima d: 0.060 nm
Temperature: 500 K
Thermal energy kT: 0.0431 eV
Critical coupling L/2: 3.00 eV
Uncoupled barrier L/4: 1.500 eV
Energy at top, from diabatic minimum: 0.2000 eV
Energy of adiabatic minimum: -0.2817 eV
Barrier by numerical search: 0.4817 eV
Barrier by formula: 0.4817 eV
Barrier by formula: 46.47 kJ/mol
Position of minima, |u|: 0.4506 (dimensionless)
Distance between adiabatic minima: 0.0541 nm
Numerical barrier at V = 0.0 eV: 1.5000 eV
Numerical barrier at V = 0.6 eV: 0.9600 eV
Numerical barrier at V = 1.3 eV: 0.4817 eV
Numerical barrier at V = 2.0 eV: 0.1667 eV
Numerical barrier at V = 2.6 eV: 0.0267 eV
Number of minima at V = 0.60 L: 1
False formula value at V = 0.60 L: 0.0600 eV
Quartic ratio at V = L/2, u = 0.02: 0.99920
Curvature at top, per u^2: -15.692 eV
Curvature at minimum, per u^2: 9.747 eV
Diabatic vibration: 3000 cm^-1
Diabatic vibrational quantum: 0.3719 eV
Harmonic quantum at adiabatic minimum: 0.3352 eV
Magnitude of imaginary quantum at top: 0.4253 eV
Mean ground-doublet energy above minimum: 0.1617 eV
Barrier top above ground doublet: 0.3200 eV
Tunnelling splitting, lower surface: 7.051 meV
Tunnelling splitting, full two-state: 6.089 meV
Lowest level, lower surface: 0.15816 eV
Lowest level, full two-state: 0.16086 eV
Lowest level, with diagonal correction: 0.16094 eV
Diagonal nonadiabatic correction at top: 0.0307 eV
Transmission at ground-doublet energy: 6.169e-03
Boltzmann factor, ground doublet to top: 5.953e-04
Thermal tunnelling factor at 500 K: 32.15
Same factor for 100-fold mass: 1.0448
Parabolic-top estimate for 100-fold mass: 1.0406
Slope of barrier with reaction energy: 0.4506
Example reaction energy D: -0.30 eV
Barrier at this D, numerical: 0.3540 eV
Barrier at this D, linear estimate: 0.3465 eV
Coupling decay constant: 4.0 (dimensionless)
Barrier with decaying coupling: 0.2463 eV
Reorganization energy at 0.9 d: 4.860 eV
Barrier at 0.9 d: 0.2627 eV
tests ok
```
